**Fröhlich length and lattice charge cloud in GaN**

The program examines the length $\ell=\sqrt{\hbar^2/(2mE)}$, where $m$ is the band mass and $E$ the optical-phonon energy. For $m=0.20$ electron masses and $E=92$ meV, it prints $\ell=1.439$ nm. It diagonalizes a one-phonon Hamiltonian at reduced coupling and asserts that the energy shift, phonon number, lattice potential and enclosed charge agree with the weak-coupling formulas. The decay length read from the eigenvector is 1.442 nm, within the asserted 1 % of $\ell$. Further assertions compare the coupling strength with electrostatic field energy and the localized Gaussian orbit with a numerical minimization. The output gives a coupling constant $\alpha=0.403$, a mobile-electron shift of $-37.1$ meV and a localized-orbit energy of $-1.58$ meV. It also sizes the effects of field, channel density, confinement, temperature, band shape and the finite Brillouin zone. The two-band recoil energy is computed at $q=1/\ell$ without the free-electron kinetic term, and the program does not compute a band-corrected decay length.

## Numerical verification

```python
# Result under test: a slow electron weakly coupled to optical phonons carries
# a lattice charge cloud ~ exp(-r/l)/r with l = sqrt(hbar^2/(2 m E)),
# about 1.4 nm for GaN (m = 0.2 electron masses, E = 92 meV).
# Symbols: E_ph phonon energy, kin = hbar^2/(2m), K = 1/eps_inf - 1/eps_s,
# coul = e^2/(4 pi eps0), alpha = Frohlich coupling constant.
# Internal units: eV and nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, ai_zeros

# Rough typical GaN and device values (inputs)
mass, E_ph = 0.2, 0.092
eps_inf, eps_s, gap = 5.4, 9.0, 3.4
a_lat, c_lat = 0.32, 0.52
n_sheet = 0.1            # per nm^2, equal to 1e13 per cm^2
F_peak = 0.3             # V/nm, equal to 3 MV/cm
T_room, T_hot = 300.0, 450.0

kin = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
K = 1 / eps_inf - 1 / eps_s
length = np.sqrt(kin / E_ph)
alpha = coul * K / (2 * length * E_ph)

# Same length from Rydberg atomic units (hbar = 1, 2 m_e = 1)
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
length_bohr = 1 / np.sqrt(mass * E_ph / rydberg)
assert abs(length_bohr * bohr / length - 1) < 1e-6

# Coupling strength: mode sum for a fixed charged shell against the
# difference of real-space field energies with frozen and relaxed ions
R = 0.7
x = np.linspace(0, 2000, 400001)
mode_sum = coul * K / np.pi * simpson(np.sinc(x / np.pi)**2, x=x) / R
field = quad(lambda r: coul / (2 * r**2), R, np.inf)[0]
released = field / eps_inf - field / eps_s
assert abs(mode_sum / released - 1) < 1e-3   # cut tail of the q integral

# One-phonon Hamiltonian on spherical q shells, coupling reduced by 'weak'
weak = 1e-3
u, wu = np.polynomial.legendre.leggauss(800)
u_max = np.arcsinh(1000.0)
u, wu = (u + 1) * u_max / 2, wu * u_max / 2
q, wq = np.sinh(u), np.cosh(u) * wu
g2 = coul * K * E_ph / np.pi * wq
H = np.diag(np.concatenate(([0.0], E_ph + kin * q**2)))
H[0, 1:] = H[1:, 0] = np.sqrt(weak * g2)
val, vec = eigh(H, subset_by_index=[0, 0])
shift_num = val[0] / weak
c0, c1 = vec[0, 0], vec[1:, 0]
phonons_num = np.sum(c1**2) / c0**2 / weak
# Tolerances cover the finite q cutoff and the small remaining coupling
assert abs(shift_num / (-alpha * E_ph) - 1) < 3e-3
assert abs(phonons_num / (alpha / 2) - 1) < 3e-3


def U_num(r):
    """Lattice potential energy at distance r from the electron."""
    shape = np.sinc(q * r / np.pi)
    return 2 * c0 * np.sum(np.sqrt(weak * g2) * c1 * shape) / weak


def inside(r):
    """Derived fraction of the cloud charge within r."""
    return 1 - (1 + r / length) * np.exp(-r / length)


for r in (0.5, 1.0, 2.0, 4.0):
    U_formula = -coul * K / r * (1 - np.exp(-r / length))
    assert abs(U_num(r) / U_formula - 1) < 3e-3
    h = 0.05
    slope = (U_num(r + h) - U_num(r - h)) / (2 * h)
    assert abs(r**2 * slope / (coul * K) - inside(r)) < 5e-3
U_center = U_num(0.0)
assert abs(U_center / (2 * shift_num) - 1) < 3e-3

rest = [1 + U_num(r) * r / (coul * K) for r in (1.0, 3.0)]
length_num = 2.0 / np.log(rest[0] / rest[1])
assert abs(length_num / length - 1) < 0.01

half_radius = brentq(lambda r: inside(r) - 0.5, 0.1, 20)
mean_radius = quad(lambda r: r**2 * np.exp(-r / length) / length**2,
                   0, 40 * length)[0]
assert abs(mean_radius / (2 * length) - 1) < 1e-6


# Localized Gaussian orbit with a static lattice, by real-space integrals
def orbit_energy(s):
    top = 8 * s
    norm = quad(lambda r: r**2 * np.exp(-(r / s)**2), 0, top)[0]
    grad = quad(lambda r: r**4 / s**4 * np.exp(-(r / s)**2), 0, top)[0]

    def field_density(r):
        y = r / s
        charge = erf(y) - 2 / np.sqrt(np.pi) * y * np.exp(-y * y)
        return (charge / r)**2
    pol = quad(field_density, 1e-6 * s, top)[0] + 1 / top
    return kin * grad / norm - coul * K / 2 * pol


best = minimize_scalar(orbit_energy, bounds=(1, 100), method="bounded",
                       options={"xatol": 1e-5})
assert abs(best.fun / (-alpha**2 * E_ph / (3 * np.pi)) - 1) < 1e-4
assert abs(best.x / (3 * np.sqrt(np.pi / 2) * length / alpha) - 1) < 1e-2
assert best.fun > 0.2 * shift_num    # much shallower than the mobile state

# Electric field that drops one phonon energy over the length
F_star = E_ph / length

# Dense channel: Fermi energy against counting states in a periodic box
E_fermi = 2 * np.pi * kin * n_sheet
side = 400.0
i = np.arange(-75, 76)
levels = np.sort((kin * (2 * np.pi / side)**2
                  * (i[:, None]**2 + i[None, :]**2)).ravel())
filled = int(round(n_sheet * side**2 / 2))
assert abs(levels[filled - 1] / E_fermi - 1) < 0.01
# Sheet Coulomb interaction: integrate the bulk one over normal wave number
p = 1 / length
sheet = quad(lambda z: 1 / (p * p + z * z), -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(sheet * 2 * p - 1) < 1e-6
density_states = n_sheet / E_fermi
q_TF = 2 * np.pi * coul / eps_s * density_states
screening = 1 + q_TF * length

# Triangular well at the full interface field given by the sheet charge
F_int = 4 * np.pi * coul * n_sheet / eps_s
dz = 0.01
z = dz * np.arange(1, 1500)
_, psi = eigh_tridiagonal(2 * kin / dz**2 + F_int * z,
                          -kin / dz**2 * np.ones(len(z) - 1),
                          select="i", select_range=(0, 0))
z_mean = np.sum(z * psi[:, 0]**2)
airy_mean = 2 / 3 * abs(ai_zeros(1)[0][0]) * (kin / F_int)**(1 / 3)
assert abs(z_mean / airy_mean - 1) < 1e-3

# Temperature
kB = sc.k / sc.e
n_room, n_hot = [1 / np.expm1(E_ph / (kB * T)) for T in (T_room, T_hot)]
thermal = 1.5 * kB * T_hot

# Mass spread and band nonparabolicity (two-band model at q = 1/length)
l_light, l_heavy = [length * np.sqrt(mass / m) for m in (0.18, 0.22)]
mix = np.sqrt(gap * kin / length**2)
recoil = np.linalg.eigvalsh([[0, mix], [mix, -gap]])[1]

# Share of the energy shift from waves beyond a sphere of zone volume
cell = np.sqrt(3) / 2 * a_lat**2 * c_lat
q_zone = (6 * np.pi**2 / cell)**(1 / 3)
beyond = 1 - 2 / np.pi * np.arctan(q_zone * length)
tail = quad(lambda k: coul * K / np.pi / (1 + (k * length)**2),
            q_zone, np.inf)[0] / (alpha * E_ph)
assert abs(tail / beyond - 1) < 1e-5


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical GaN values)")
show("band mass", mass, "electron masses", 2)
show("phonon energy", 1e3 * E_ph, "meV", 0)
show("eps_inf", eps_inf, "", 1)
show("eps_s", eps_s, "", 1)
show("band gap", gap, "eV", 1)
show("lattice constant a", a_lat, "nm", 2)
show("lattice constant c", c_lat, "nm", 2)
print(f"channel density: {n_sheet * 1e14:.1e} per cm2")
show("peak device field", 10 * F_peak, "MV/cm", 1)
show("hot channel temperature", T_hot, "K", 0)
print("LENGTH AND CLOUD")
show("hbar^2/(2m)", kin, "eV nm2", 4)
show("length squared", length**2, "nm2")
show("Frohlich length", length, "nm")
show("Frohlich length", length_bohr, "bohr", 1)
show("decay length from diagonalization", length_num, "nm")
show("e^2/(4 pi eps0)", coul, "eV nm", 4)
show("K = 1/eps_inf - 1/eps_s", K, "", 4)
show("coupling constant alpha", alpha)
show("cloud charge within one length", 100 * inside(length), "%", 1)
show("radius holding half the cloud", half_radius, "nm", 2)
show("mean cloud radius", mean_radius, "nm", 2)
show("energy shift -alpha E", -1e3 * alpha * E_ph, "meV", 1)
show("energy shift from diagonalization", 1e3 * shift_num, "meV", 1)
show("lattice potential energy at electron", 1e3 * U_center, "meV", 1)
show("mean phonon number alpha/2", alpha / 2)
show("best localized orbit energy", 1e3 * best.fun, "meV", 2)
show("best localized orbit width s", best.x, "nm", 1)
print("NEGLECTED EFFECTS")
show("field dropping one phonon energy over l", 10 * F_star, "MV/cm", 2)
show("energy drop over l at peak field", 1e3 * F_peak * length, "meV", 0)
show("channel Fermi energy, one filled subband", 1e3 * E_fermi, "meV", 0)
show("screening wave number", q_TF, "per nm", 2)
show("static screening factor at q = 1/l, total potential, thin sheet", screening, "", 2)
show("interface field", 10 * F_int, "MV/cm", 2)
show("mean distance from interface, hard wall and uniform field", z_mean, "nm", 2)
show("phonon occupation at 300 K", n_room)
show("phonon occupation at 450 K", n_hot)
show("thermal kinetic energy at 450 K", 1e3 * thermal, "meV", 1)
show("length for mass 0.18", l_light, "nm")
show("length for mass 0.22", l_heavy, "nm")
show("two-band recoil energy at q = 1/l, no free-electron term", 1e3 * recoil, "meV", 1)
show("zone-sphere radius", q_zone, "per nm", 1)
show("energy-shift share beyond zone sphere, parabolic band", 100 * beyond, "%", 1)
print("all good")
```

Printed output:

```
INPUTS (rough typical GaN values)
band mass: 0.20 electron masses
phonon energy: 92 meV
eps_inf: 5.4
eps_s: 9.0
band gap: 3.4 eV
lattice constant a: 0.32 nm
lattice constant c: 0.52 nm
channel density: 1.0e+13 per cm2
peak device field: 3.0 MV/cm
hot channel temperature: 450 K
LENGTH AND CLOUD
hbar^2/(2m): 0.1905 eV nm2
length squared: 2.071 nm2
Frohlich length: 1.439 nm
Frohlich length: 27.2 bohr
decay length from diagonalization: 1.442 nm
e^2/(4 pi eps0): 1.4400 eV nm
K = 1/eps_inf - 1/eps_s: 0.0741
coupling constant alpha: 0.403
cloud charge within one length: 26.4 %
radius holding half the cloud: 2.42 nm
mean cloud radius: 2.88 nm
energy shift -alpha E: -37.1 meV
energy shift from diagonalization: -37.0 meV
lattice potential energy at electron: -74.1 meV
mean phonon number alpha/2: 0.201
best localized orbit energy: -1.58 meV
best localized orbit width s: 13.4 nm
NEGLECTED EFFECTS
field dropping one phonon energy over l: 0.64 MV/cm
energy drop over l at peak field: 432 meV
channel Fermi energy, one filled subband: 120 meV
screening wave number: 0.84 per nm
static screening factor at q = 1/l, total potential, thin sheet: 2.21
interface field: 2.01 MV/cm
mean distance from interface, hard wall and uniform field: 1.53 nm
phonon occupation at 300 K: 0.029
phonon occupation at 450 K: 0.103
thermal kinetic energy at 450 K: 58.2 meV
length for mass 0.18: 1.517 nm
length for mass 0.22: 1.372 nm
two-band recoil energy at q = 1/l, no free-electron term: 89.6 meV
zone-sphere radius: 10.9 per nm
energy-shift share beyond zone sphere, parabolic band: 4.1 %
all good
```
